Dear Marta,

The valence charge on a site is an integrated local density of states, and a finite number of recursion coefficients fixes it between two bounds. Below I derive the bounds and then evaluate them for the As and Ga sites of a model of GaAs with E_F in the gap.

1. THE QUANTITY AND THE PREMISES

Let H be a bounded Hermitian one-electron Hamiltonian in a basis of orthonormal orbitals, and let u_0 be the normalised orbital on the chosen site. The local density of states is the distribution of u_0 over the energies of H. Denote this distribution by μ. Its total weight is 1, and for every polynomial q

<u_0| q(H) |u_0> = ∫ q(E) dμ(E).   (1)

F(E) denotes the weight of μ at energies up to and including E, and F(E−) the weight strictly below E. With spin degeneracy and step occupation the site holds

Z = 2 F(E_F)   (2)

electrons. In a gap μ has no weight, so F is constant there and Z does not depend on where in the gap E_F lies.

I choose a number of levels N ≥ 2 and assume that u_0, H u_0, ..., H^N u_0 are linearly independent. This holds whenever μ is spread over more than N energies: a nonzero polynomial of degree N or less has at most N zeros, so it cannot vanish on all of μ.

2. THE CHAIN

Orthonormalise u_0, H u_0, H² u_0, ... in this order, choosing each new vector so that its overlap with H times the previous one is positive. This gives u_0, u_1, u_2, .... The vector H u_n lies in the span of u_0, ..., u_(n+1). For m < n − 1 its overlap with u_m is <H u_m|u_n>, which vanishes because H u_m lies in the span of u_0, ..., u_(m+1). Three terms remain:

H u_n = a_n u_n + b_(n+1) u_(n+1) + b_n u_(n−1),   (3)

with a_n real, b_n > 0 and the last term absent for n = 0. By induction u_n = p_n(H) u_0, where p_n is a polynomial of degree n and

b_(n+1) p_(n+1)(E) = (E − a_n) p_n(E) − b_n p_(n−1)(E),   p_0 = 1, p_(−1) = 0.   (4)

By (1), ∫ p_m p_n dμ = <u_m|u_n>, so these polynomials are orthonormal with respect to μ.

3. NODES AND WEIGHTS

Keep the levels 0 to N − 1. Let J be the N × N symmetric tridiagonal matrix with b_1, ..., b_(N−1) beside the diagonal and a_0, ..., a_(N−2), α on it. The last entry α is left open for now. The choice α = a_(N−1) is plain truncation.

Let v be an eigenvector of J with eigenvalue E. The first N − 1 rows of J v = E v are the recursion (4), so v_0 = 0 would make every component vanish. Hence v_0 can be scaled to 1, and then v_n = p_n(E). Each eigenvalue thus has one eigenvector up to scale. Since J is symmetric, it has N distinct eigenvalues E_1 < E_2 < ... < E_N, the nodes.

The last row gives the condition that selects them:

(E − α) p_(N−1)(E) = b_(N−1) p_(N−2)(E).   (5)

For α = a_(N−1), comparison with (4) turns this into p_N(E) = 0.

Let e_0 be the first unit vector. The weight of e_0 on the normalised eigenvector of E_k is v_0² divided by the sum of all v_n²:

w_k = 1 / Σ(n = 0 to N−1) p_n(E_k)².   (6)

All w_k are positive, and the spectral decomposition of J reads

<e_0| J^m |e_0> = Σ(k) w_k E_k^m.   (7)

4. WHICH POLYNOMIALS ARE INTEGRATED EXACTLY

Compare J^m e_0 with H^m u_0, the latter written in the basis u_n. For m ≤ N − 1, each application of the matrix acts on levels up to N − 2. The columns of those levels are the same in J and in H, and they do not contain α. Therefore J^m e_0 and H^m u_0 have the same components for m ≤ N − 1.

Take the overlap of two such vectors with powers i and j, both at most N − 1. It equals a moment of order i + j, so by (1) and (7)

Σ(k) w_k q(E_k) = ∫ q dμ for every polynomial q of degree ≤ 2N − 2, whatever α is.   (8)

If α = a_(N−1), then J is the block of H on the first N levels. The expectation value of J in J^(N−1) e_0 then equals that of H in H^(N−1) u_0. This adds the moment of order 2N − 1, and the rule is exact up to degree 2N − 1: Gaussian quadrature.

The bounds below need degree 2N − 2 and no more. That leaves α free for a purpose that appears in section 6.

5. THE TWO-SIDED BOUND

Claim (Chebyshev, Markov, Stieltjes): at every node,

Σ(j < k) w_j ≤ F(E_k−) ≤ F(E_k) ≤ Σ(j ≤ k) w_j.   (9)

Upper bound. For k = N the right side is 1 by (8) with q = 1, and F ≤ 1. Let k < N. Let Q be the polynomial of degree at most 2N − 2 with

Q(E_j) = 1 for j ≤ k,   Q(E_j) = 0 for j > k,   Q′(E_j) = 0 for all j ≠ k.

These are 2N − 1 conditions on values and first derivatives, and Hermite interpolation provides one such Q.

I now locate all zeros of Q′. There are N − 1 of them at the nodes other than E_k. Between two neighbouring nodes at which Q has the same value, Rolle's theorem gives another. There are k − 1 such intervals on the left and N − k − 1 on the right, hence N − 2 further zeros. The total is 2N − 3. Q is not constant, and Q′ has degree at most 2N − 3, so these are all its zeros and each is simple. Q′ changes sign at each of them and nowhere else.

Between E_k and E_(k+1) there is no zero of Q′, and Q falls from 1 to 0, so Q′ < 0 there.

Go to the right. At E_(k+1) the slope changes from negative to positive, so Q rises from 0. At the Rolle zero it turns, and it falls back to 0 at E_(k+2), where it turns again. This repeats up to E_N, beyond which Q rises. Hence Q ≥ 0 for E ≥ E_k.

Go to the left. The slope does not vanish at E_k, so it is still negative just below E_k, and Q is above 1 there. Moving down in energy, Q reaches a maximum at the Rolle zero, returns to 1 at E_(k−1), turns there, and so on. Below E_1 the slope is negative, so Q exceeds 1. Hence Q ≥ 1 for E ≤ E_k.

Thus Q lies on or above the step function that is 1 up to E_k and 0 beyond. Integrating over μ and using (8),

F(E_k) ≤ ∫ Q dμ = Σ(j) w_j Q(E_j) = Σ(j ≤ k) w_j.

A small instance shows the shape. For nodes −1, 0, 1 and k = 2 the conditions give

Q(x) = 1 − (3/4)x − x² + (1/4)x³ + (1/2)x⁴,   Q′(x) = (x² − 1)(2x + 3/4).

The zeros of Q′ are the two outer nodes and the Rolle point −3/8.

Lower bound. Reverse the energy axis, E → −E. The reversed rule satisfies (8) for the reversed distribution, so the upper bound applies to it. Read on the original axis, it says that the weight of μ at energies E_k and above is at most Σ(j ≥ k) w_j. Subtracting from the total weight 1 = Σ(j) w_j gives F(E_k−) ≥ Σ(j < k) w_j. Since F(E_k−) ≤ F(E_k), the claim (9) is complete.

6. PUTTING A NODE AT E_F

With plain truncation E_F generally falls between two nodes, E_k < E_F < E_(k+1). Since F does not decrease, (9) then gives

Σ(j < k) w_j ≤ F(E_F) ≤ Σ(j ≤ k+1) w_j,

an interval of width w_k + w_(k+1). The free entry α does better. If p_(N−1)(E_F) ≠ 0, solve (5) for α at E = E_F:

α = E_F − b_(N−1) p_(N−2)(E_F) / p_(N−1)(E_F).   (10)

E_F is then a node, (8) still holds, and (9) becomes

L ≤ F(E_F) ≤ L + w_F,   (11)

where L is the sum of the weights of the nodes below E_F and w_F = 1 / Σ(n < N) p_n(E_F)².

The width w_F follows from the recursion (4) at the single energy E_F. Each added level adds a square to the denominator, so the width cannot grow with N.

7. A MODEL OF GaAs

The model has the zinc-blende lattice and one orbital per site and spin. Its energy is −Δ on As and +Δ on Ga, and t > 0 is the hopping between nearest neighbours. Energies are counted from the middle of the gap, and I set E_F = 0. Two electrons per Ga–As pair fill the lower band, and the "valence charge" below is the division of these two electrons.

Each As orbital couples to four Ga orbitals, in its own cell and in three cells displaced by primitive vectors. With the three Bloch phases θ_1, θ_2, θ_3, which are independent and uniform over the Brillouin zone, the coupling is t f with

f = 1 + exp(iθ_1) + exp(iθ_2) + exp(iθ_3).

The 2 × 2 Bloch matrix M has the diagonal (−Δ, +Δ) and off-diagonal elements t f and its conjugate. Its square is ε² times the unit matrix, with ε² = Δ² + t²|f|², and its trace is zero. The bands are therefore ±ε. Since f = 0 for the phases (π, 0, π), the gap is 2Δ.

I set 2Δ to the compiled gap of GaAs, 1.42 eV at 300 K (Wing 2021), and take an assumed hopping t = 1 eV. Then δ = Δ/t = 0.710. The charges below rest on this assumed hopping and on the one-orbital basis, so they are the model's.

The chain from an As orbital. Write H = −Δ S + t A. S is +1 on As and −1 on Ga, and A connects nearest neighbours with coefficient 1. A exchanges the sublattices, so its own chain has zero diagonal coefficients, and its vector u_n lies on As for even n and on Ga for odd n. Each u_n is thus an eigenvector of S, and the chain of A is also the chain of H:

a_n = −Δ (−1)^n,   b_n = t β_n,   (12)

where β_n are the coefficients of A.

The moments of A. Odd moments vanish. The moment of order 2m is d_m, the Brillouin-zone average of |f|^(2m). Expand f^m: different products of phases are orthogonal on averaging, so d_m is the sum of squared multinomial coefficients of four indices that add up to m. Let the first two indices add up to r. Summing within each pair with Σ(i) C(r,i)² = C(2r,r) gives

d_m = Σ(r = 0 to m) C(m,r)² C(2r,r) C(2m−2r, m−r).   (13)

From moments to β_n. Let g_n be the squared norm of the polynomial for A of degree n with leading coefficient 1. By (4), g_n = β_1² β_2² ... β_n², so β_n² = g_n/g_(n−1) with g_0 = 1. This norm is the squared distance of the n-th power from the span of the lower powers, hence a ratio of Gram determinants. Even and odd powers are orthogonal, which splits the determinants:

g_(2m) = G_(m+1)/G_m,   g_(2m+1) = K_(m+1)/K_m,

where G_m = det[d_(i+j)] and K_m = det[d_(i+j+1)] with i, j = 0, ..., m−1, and G_0 = K_0 = 1.

For N = 10 levels the squares β_1² to β_9² are

4.000, 3.000, 5.000, 3.400, 4.365, 3.747, 4.292, 3.663, 4.352.

The width at E_F = 0. The recursion (4) becomes

β_(n+1) p_(n+1)(0) = (−1)^n δ p_n(0) − β_n p_(n−1)(0).

Starting from p_0 = 1 and p_1(0) = δ/β_1, the signs run +, +, −, −, and repeat. With this pattern the two terms on the right have the same sign at each step, which in turn continues the pattern. So the magnitudes add,

|p_(n+1)(0)| = [δ |p_n(0)| + β_n |p_(n−1)(0)|] / β_(n+1),

no p_n(0) vanishes, and (10) can be used for every N.

8. THE NUMBERS

Equation (10) gives α = −2.37 eV for the last level. The nodes up to E_F and their weights are:

E_1 = -4.231 eV,   w_1 = 0.0004
E_2 = -3.746 eV,   w_2 = 0.0285
E_3 = -3.043 eV,   w_3 = 0.0992
E_4 = -2.123 eV,   w_4 = 0.2649
E_5 = -1.192 eV,   w_5 = 0.3045
E_6 = E_F = 0,   w_6 = w_F = 0.0261

The first five weights add up to L = 0.6976. By (2) and (11) the As site holds

between 1.395 and 1.447 electrons.

The Ga site needs no second calculation. Seen from Ga, f is replaced by its conjugate, so the β_n are the same, while S starts with −1 and all a_n change sign. Changing the sign of every second chain vector turns the Ga chain into minus the As chain. All moments of odd order therefore change sign and those of even order do not. For a bounded H the moments determine the distribution, so the Ga distribution is the As one reversed in energy. There is no weight at E = 0, so F_Ga(0) = 1 − F_As(0), and the Ga site holds

between 0.553 and 0.605 electrons.

The lower bound on As lies above one electron, so ten levels suffice to establish that As holds the larger share in this model. The interval is 0.052 electrons wide. With six levels the same formula gives a width of 0.244 electrons.

9. A DIRECT CHECK

The model allows F_As(0) to be computed without the chain. The projector on the lower band is (1 − M/ε)/2, and its As element is (1 + Δ/ε)/2. Hence

F_As(0) = (1/2) [1 + average of δ/√(δ² + |f|²)],

with the average taken over the Brillouin zone. For the inverse root use the Bessel function J_0(z), the average of exp(iz cos φ) over the angle φ. Integrating over s first and then averaging over φ,

∫(0 to ∞) exp(−δs) J_0(s|f|) ds = average of 1/(δ − i|f| cos φ) = 1/√(δ² + |f|²).

Next, J_0(s|f|) is the average over φ of exp(is Re[f exp(−iφ)]). The exponent is a sum over the four terms of f. Averaging over θ_1, θ_2 and θ_3 gives three factors J_0(s), and the remaining average over φ gives the fourth. Therefore

F_As(0) = (1/2) [1 + δ ∫(0 to ∞) exp(−δs) J_0(s)⁴ ds].   (14)

Numerically this yields 1.430 electrons on As and 0.570 on Ga. Both values lie inside the intervals obtained from the ten levels.

Yours,
Jonas